# Why quencher neutralization raises relative acid noise from 10 to 20 percent: a numerical check

```python
# Result under test: acids A and quenchers Q are independent Poisson counts
# with means a = 100 and q = 40. Complete pairwise neutralization leaves
# R = max(A - Q, 0), whose relative noise (standard deviation / mean) is
# sqrt(a + q)/(a - q), about 20 percent, against 1/sqrt(a) = 10 percent before.
# The program also sizes grouped acid generation, a fixed generator supply,
# inactive quenchers and migration of the surviving acids.
import numpy as np
from scipy.stats import poisson, binom, norm
from scipy.constants import h, c, e as charge

rng = np.random.default_rng(12345)
acid_grid = np.arange(501)
quencher_grid = np.arange(251)
difference = acid_grid[:, None] - quencher_grid[None, :]


def moments(acid_pmf, quencher_pmf):
    """Mean and variance of the remaining acid by explicit double sum."""
    joint = np.outer(acid_pmf, quencher_pmf)
    assert abs(joint.sum() - 1) < 1e-9
    left = np.maximum(difference, 0)
    mean = (joint * left).sum()
    return mean, (joint * (left - mean) ** 2).sum()


def noise(pair):
    """Relative noise in percent from (mean, variance)."""
    return 100 * np.sqrt(pair[1]) / pair[0]


def neutralize(acids, quenchers):
    """Remove one acid with one quencher until one kind is used up."""
    acids, quenchers = acids.copy(), quenchers.copy()
    while True:
        can_react = (acids > 0) & (quenchers > 0)
        if not can_react.any():
            return acids
        acids[can_react] -= 1
        quenchers[can_react] -= 1


# Rough typical resist values
edge = 10.0                  # nm
acid_density = 0.10          # 1/nm^3
quencher_density = 0.04      # 1/nm^3
absorption = 0.005           # 1/nm
wavelength = 13.5            # nm
acids_per_photon = 2.0
generators = 300
inactive = 0.05
wander = 5.0                 # nm rms per axis
a = acid_density * edge**3
q = quencher_density * edge**3

# Dose implied by the acid count
photon_joule = h * c / (wavelength * 1e-9)
absorbed = a / acids_per_photon
incident = absorbed / (edge**2 * (1 - np.exp(-absorption * edge)))
dose = incident * 1e14 * photon_joule * 1e3

# Main result: exact sums against the formulas
pA = poisson.pmf(acid_grid, a)
pQ = poisson.pmf(quencher_grid, q)
none = (quencher_grid == 0).astype(float)
before = moments(pA, none)
after = moments(pA, pQ)
formula = 100 * np.sqrt(a + q) / (a - q)
assert abs(noise(before) - 100 / np.sqrt(a)) < 1e-6
assert abs(noise(after) - formula) < 1e-4

# Pair removal, one pair at a time, in random samples
sample_A = rng.poisson(a, 200000)
sample_Q = rng.poisson(q, 200000)
sample_R = neutralize(sample_A, sample_Q)
sample_noise = 100 * sample_R.std() / sample_R.mean()
assert abs(sample_noise / formula - 1) < 0.01

# Rare event of too few acids: exact sums against the exponential bounds
joint = np.outer(pA, pQ)
deficit = np.maximum(-difference, 0)
p_none = joint[difference <= 0].sum()
U1 = (joint * deficit).sum()
U2 = (joint * deficit**2).sum()
s = 0.5 * np.log(a / q)
bound = np.exp(-(np.sqrt(a) - np.sqrt(q)) ** 2)
generating_sum = (joint * np.exp(-s * difference)).sum()
assert abs(generating_sum / bound - 1) < 1e-6
bound_U1 = bound / (np.e * s)
bound_U2 = bound * (2 / (np.e * s)) ** 2
assert 0 < p_none < bound and 0 < U1 < bound_U1 and 0 < U2 < bound_U2
variance_cut = a + q - U2 - 2 * (a - q) * U1 - U1**2
assert abs(after[1] - variance_cut) < 1e-8

# Causes of the rise: quencher count held fixed, then allowed to vary
fixed_q = moments(pA, (quencher_grid == round(q)).astype(float))
assert abs(noise(fixed_q) - 100 * np.sqrt(a) / (a - q)) < 1e-4
mean_factor = noise(fixed_q) / noise(before)
spread_factor = noise(after) / noise(fixed_q)
assert abs(mean_factor - a / (a - q)) < 1e-5
assert abs(spread_factor - np.sqrt((a + q) / a)) < 1e-5
assert mean_factor > spread_factor > 1

# Independent removal of each acid gives a Poisson remainder instead
thinned = rng.binomial(sample_A, 1 - q / a)
thinned_noise = 100 * thinned.std() / thinned.mean()
assert abs(thinned_noise / (100 / np.sqrt(a - q)) - 1) < 0.01

# Response of the net mean to a small change of acid yield
step = 0.01
up = moments(poisson.pmf(acid_grid, a * (1 + step)), pQ)[0]
down = moments(poisson.pmf(acid_grid, a * (1 - step)), pQ)[0]
gain = (up - down) / (2 * step * after[0])
dose_noise = noise(after) / gain
assert abs(gain - a / (a - q)) < 1e-4
assert abs(dose_noise - 100 * np.sqrt(a + q) / a) < 1e-3

# Several quencher loadings
loadings = [0, 20, 40, 60]
loading_noise = []
for load in loadings:
    pmf = poisson.pmf(quencher_grid, load) if load else none
    value = noise(moments(pA, pmf))
    assert abs(value / (100 * np.sqrt(a + load) / (a - load)) - 1) < 0.01
    loading_noise.append(value)

# Acids born in groups: Poisson photons, Poisson acids per photon
photons = np.arange(1, 181)
p_group = poisson.pmf(photons, absorbed) @ poisson.pmf(
    acid_grid[None, :], acids_per_photon * photons[:, None])
group_before = moments(p_group, none)
group_after = moments(p_group, pQ)
group_var = a * (1 + acids_per_photon)
assert abs(group_before[1] / group_var - 1) < 1e-6
assert abs(noise(group_after) / (100 * np.sqrt(group_var + q) / (a - q)) - 1) < 0.01

# Fixed generator supply and inactive quenchers
supply = moments(binom.pmf(acid_grid, generators, a / generators), pQ)
supply_var = a * (1 - a / generators) + q
assert abs(supply[1] / supply_var - 1) < 1e-4
p_active = np.array([(poisson.pmf(quencher_grid, q)
                      * binom.pmf(k, quencher_grid, 1 - inactive)).sum()
                     for k in quencher_grid])
partial = moments(pA, p_active)
q_active = q * (1 - inactive)
assert abs(noise(partial) - 100 * np.sqrt(a + q_active) / (a - q_active)) < 1e-3


# Migration of survivors between cells after neutralization
def ramp(x):
    return x * norm.cdf(x / wander) + wander * norm.pdf(x / wander)


shift = np.arange(-12, 13) * edge
p_axis = (ramp(shift + edge) - 2 * ramp(shift) + ramp(shift - edge)) / edge
assert abs(p_axis.sum() - 1) < 1e-9
overlap = (p_axis**2).sum() ** 3


def migrated_variance(grouped, cells=12, repeats=20):
    """Simulated count variance per cell on a periodic cubic lattice."""
    index = np.indices((cells,) * 3).reshape(3, -1).T
    squares = []
    for _ in range(repeats):
        if grouped:
            n_photon = rng.poisson(absorbed, cells**3)
            acids = rng.poisson(acids_per_photon * n_photon)
        else:
            acids = rng.poisson(a, cells**3)
        left = neutralize(acids, rng.poisson(q, cells**3))
        start = np.repeat(index, left, axis=0)
        place = (start + rng.random(start.shape)) * edge
        place += wander * rng.standard_normal(start.shape)
        cell = np.floor(place / edge).astype(int) % cells
        flat = (cell[:, 0] * cells + cell[:, 1]) * cells + cell[:, 2]
        count = np.bincount(flat, minlength=cells**3)
        squares.append(np.mean((count - (a - q)) ** 2))
    return np.mean(squares)


moved = {}
for name, pair in (("single", after), ("grouped", group_after)):
    predicted = pair[0] + (pair[1] - pair[0]) * overlap
    simulated = migrated_variance(name == "grouped")
    # sampling error of the simulated variance is about one percent
    assert abs(simulated / predicted - 1) < 0.05
    moved[name] = (predicted, simulated, noise((pair[0], predicted)))

print(f"Cube edge: {edge:.0f} nm")
print(f"Acid density: {acid_density:.2f} per nm^3")
print(f"Quencher density: {quencher_density:.2f} per nm^3")
print(f"Mean acids a: {a:.0f}; mean quenchers q: {q:.0f}")
print(f"Wavelength: {wavelength} nm")
print(f"Photon energy: {photon_joule / charge:.1f} eV")
print(f"Absorption coefficient: {absorption * 1000:.0f} per um")
print(f"Acids per absorbed photon: {acids_per_photon:.0f}")
print(f"Mean absorbed photons in cube: {absorbed:.0f}")
print(f"Incident photons: {incident:.2f} per nm^2")
print(f"Implied dose: {dose:.1f} mJ/cm^2")
print(f"Acid standard deviation before: {np.sqrt(before[1]):.2f}")
print(f"Relative noise before: {noise(before):.2f} %")
print(f"Net mean, exact sum: {after[0]:.4f}")
print(f"Net variance, exact sum: {after[1]:.4f}")
print(f"Net standard deviation: {np.sqrt(after[1]):.2f}")
print(f"Relative noise after, exact sum: {noise(after):.2f} %")
print(f"Relative noise after, formula: {formula:.2f} %")
print(f"Relative noise after, pair removal sample: {sample_noise:.2f} %")
print(f"Probability of no acid left: {p_none:.2e}")
print(f"Bound on that probability: {bound:.2e}")
print(f"Parameter s of the bound: {s:.3f}")
print(f"Mean deficit E[U]: {U1:.2e}; bound {bound_U1:.2e}")
print(f"Mean square deficit E[U^2]: {U2:.2e}; bound {bound_U2:.2e}")
print(f"Noise with quencher count fixed: {noise(fixed_q):.2f} %")
print(f"Factor from smaller mean: {mean_factor:.3f}")
print(f"Factor from quencher fluctuation: {spread_factor:.3f}")
print(f"Total factor: {noise(after) / noise(before):.3f}")
print(f"Noise for independent removal, sample: {thinned_noise:.2f} %")
print(f"Noise for independent removal, formula: {100 / np.sqrt(a - q):.2f} %")
print(f"Net change per 1 % acid yield change: {gain:.3f} %")
print(f"Noise as equivalent dose error: {dose_noise:.2f} %")
for load, value in zip(loadings, loading_noise):
    print(f"Noise at mean quencher count {load}: {value:.2f} %")
print(f"Grouped acids, variance before: {group_before[1]:.1f}")
print(f"Grouped acids, noise before: {noise(group_before):.2f} %")
print(f"Grouped acids, noise after: {noise(group_after):.2f} %")
print(f"Fixed generator count: {generators}")
print(f"Fixed generators, noise after: {noise(supply):.2f} %")
print(f"Inactive quencher share: {100 * inactive:.0f} %")
print(f"Inactive quenchers, net mean: {partial[0]:.2f}")
print(f"Inactive quenchers, noise after: {noise(partial):.2f} %")
print(f"Migration per axis: {wander:.0f} nm rms")
print(f"Sum of squared arrival probabilities: {overlap:.4f}")
for name, (predicted, simulated, value) in moved.items():
    print(f"Migration, {name} acids, variance formula: {predicted:.1f}")
    print(f"Migration, {name} acids, variance simulated: {simulated:.1f}")
    print(f"Migration, {name} acids, noise: {value:.2f} %")
print("all good")
```

Printed output:

```
Cube edge: 10 nm
Acid density: 0.10 per nm^3
Quencher density: 0.04 per nm^3
Mean acids a: 100; mean quenchers q: 40
Wavelength: 13.5 nm
Photon energy: 91.8 eV
Absorption coefficient: 5 per um
Acids per absorbed photon: 2
Mean absorbed photons in cube: 50
Incident photons: 10.25 per nm^2
Implied dose: 15.1 mJ/cm^2
Acid standard deviation before: 10.00
Relative noise before: 10.00 %
Net mean, exact sum: 60.0000
Net variance, exact sum: 140.0000
Net standard deviation: 11.83
Relative noise after, exact sum: 19.72 %
Relative noise after, formula: 19.72 %
Relative noise after, pair removal sample: 19.73 %
Probability of no acid left: 1.28e-07
Bound on that probability: 1.36e-06
Parameter s of the bound: 0.458
Mean deficit E[U]: 2.04e-07; bound 1.09e-06
Mean square deficit E[U^2]: 8.24e-07; bound 3.50e-06
Noise with quencher count fixed: 16.67 %
Factor from smaller mean: 1.667
Factor from quencher fluctuation: 1.183
Total factor: 1.972
Noise for independent removal, sample: 12.94 %
Noise for independent removal, formula: 12.91 %
Net change per 1 % acid yield change: 1.667 %
Noise as equivalent dose error: 11.83 %
Noise at mean quencher count 0: 10.00 %
Noise at mean quencher count 20: 13.69 %
Noise at mean quencher count 40: 19.72 %
Noise at mean quencher count 60: 31.60 %
Grouped acids, variance before: 300.0
Grouped acids, noise before: 17.32 %
Grouped acids, noise after: 30.73 %
Fixed generator count: 300
Fixed generators, noise after: 17.21 %
Inactive quencher share: 5 %
Inactive quenchers, net mean: 62.00
Inactive quenchers, noise after: 18.95 %
Migration per axis: 5 nm rms
Sum of squared arrival probabilities: 0.0878
Migration, single acids, variance formula: 67.0
Migration, single acids, variance simulated: 66.5
Migration, single acids, noise: 13.65 %
Migration, grouped acids, variance formula: 84.6
Migration, grouped acids, variance simulated: 83.6
Migration, grouped acids, noise: 15.33 %
all good
```
